# Raman and infrared mode counting for polar Pca2_1 HfO2

## Question

I am trying to count the zone-centre phonons of the polar orthorhombic phase of HfO2, space group $Pca2_1$, with four formula units in the primitive cell. That makes 12 atoms and 36 modes. The exercise asks me to decompose them into irreducible representations and to show that 33 optical modes are Raman active and 24 are infrared active.

I am stuck in three places. The point group is supposed to be $C_{2v}$, but the operations contain half translations, and doing the screw rotation twice does not bring me back to the start. I also don't know which atoms count as "unmoved" when I compute characters. Finally, the two numbers add up to more than 33, so some modes must appear in both spectra. I thought a mode was either Raman active or infrared active. What am I missing?

## Answer

All three difficulties can be settled from the list of symmetry operations, without knowing the atomic coordinates.

### Why four operations are enough

In fractional coordinates, with the polar axis along $z$, the operations are

$$
\begin{aligned}
E:&\quad (x,y,z)\\
C_2:&\quad (-x,-y,z+\tfrac12)\\
\sigma_{xz}:&\quad (x+\tfrac12,-y,z)\\
\sigma_{yz}:&\quad (-x+\tfrac12,y,z+\tfrac12)
\end{aligned}
$$

The last two are glides. Each can be combined with any lattice translation.

The screw done twice gives $(x,y,z+1)$, a translation by one cell. In a zone-centre mode every cell has the same displacement pattern, so this translation leaves the pattern unchanged. Acting on zone-centre modes, lattice translations therefore count as the identity, and the four operations multiply like those of $C_{2v}$. This would not hold for a general wavevector, where a translation multiplies the pattern by a phase.

The rotational parts $R$ are diagonal. In the order $E, C_2, \sigma_{xz}, \sigma_{yz}$, their diagonal elements are

$$
\begin{aligned}
R_{xx}&=(1,-1,1,-1),\\
R_{yy}&=(1,-1,-1,1),\\
R_{zz}&=(1,1,1,1).
\end{aligned}
$$

These are three of the four irreducible representations, called $B_1$, $B_2$ and $A_1$ respectively. The fourth is the product $R_{xx}R_{yy}=(1,1,-1,-1)$, called $A_2$. Exchanging the names of $x$ and $y$ would exchange $B_1$ and $B_2$ but change no total.

### Which atoms are unmoved

An atom counts as unmoved if an operation returns it to its own position or to the equivalent position in another cell. Test each operation with an arbitrary lattice vector $(n_1,n_2,n_3)$ added, where the $n_i$ are integers:

- For the screw, the third coordinate requires $z=z+\tfrac12+n_3$.
- For $\sigma_{xz}$, the first coordinate requires $x=x+\tfrac12+n_1$.
- For $\sigma_{yz}$, the third coordinate requires $z=z+\tfrac12+n_3$.

Each condition asks an integer to equal $-\tfrac12$, which is impossible. No atom is unmoved by anything but $E$, wherever it sits. Each atom therefore belongs to a set of four equivalent atoms. The 4 Hf atoms form one set, and the 8 O atoms form two, O1 and O2.

### The 36 modes

An operation $g$ carries the displacement of atom $i$ to atom $g(i)$ and rotates it by $R(g)$. In the $36\times36$ matrix of $g$, an atom contributes to the diagonal only if $g(i)=i$, and it then contributes $\operatorname{tr}R(g)$. With $N(g)$ unmoved atoms,

$$
\chi(g)=N(g)\operatorname{tr}R(g).
$$

Since $N=(12,0,0,0)$ and $\operatorname{tr}R(E)=3$,

$$
\chi=(36,0,0,0).
$$

The number of times a representation $\Gamma$ occurs is

$$
n_\Gamma=\frac14\sum_g\chi_\Gamma(g)\chi(g)
=\frac{1\times36}{4}=9,
$$

because every $\chi_\Gamma(E)$ is 1. Hence

$$
\Gamma_{36}=9A_1+9A_2+9B_1+9B_2 .
$$

You can also see where the nines come from by building the patterns. Take one atom of a set, displace it along a Cartesian direction $\mathbf e$, and copy the displacement to its partners with signs:

$$
\psi_\Gamma=\frac12\sum_g\chi_\Gamma(g)\,
\big[R(g)\mathbf e\ \text{on atom}\ g(1)\big].
$$

Apply another operation $h$. The term labelled $g$ moves to atom $hg(1)$ with displacement $R(hg)\mathbf e$. Rename $hg=g'$. Since the characters are $\pm1$ and multiply like the operations, $\chi_\Gamma(g)=\chi_\Gamma(h)\chi_\Gamma(g')$. Therefore $h\psi_\Gamma=\chi_\Gamma(h)\psi_\Gamma$, so the pattern has symmetry $\Gamma$. Each atomic set and each direction supplies one pattern of every symmetry: 3 sets times 3 directions gives 9. The normal modes are mixtures of the nine patterns with the same symmetry.

### Removing the acoustic modes

Three zone-centre modes are uniform translations of the crystal. They transform as a vector, with character $\operatorname{tr}R=(3,-1,1,1)$. The reduction is

$$
\begin{aligned}
n_{A_1}&=(3-1+1+1)/4=1,\\
n_{A_2}&=(3-1-1-1)/4=0,\\
n_{B_1}&=(3+1+1-1)/4=1,\\
n_{B_2}&=(3+1-1+1)/4=1.
\end{aligned}
$$

Subtracting $A_1+B_1+B_2$ leaves

$$
\Gamma_{\rm opt}=8A_1+9A_2+8B_1+8B_2,
$$

which is $8+9+8+8=33$ optical modes.

### Infrared activity

"Infrared active" here means that symmetry allows a dipole moment linear in the mode amplitude $Q_k$. Write the change of the cell dipole along axis $a$ as

$$
M_a=\sum_k Z_{ak}Q_k .
$$

Now apply an operation $g$ to the displaced crystal. Each amplitude becomes $\chi_k(g)Q_k$, where $\chi_k$ is the character of the mode's representation. The dipole component becomes $R_{aa}(g)M_a$. Because $g$ is a symmetry of the undisplaced crystal, the same coefficients $Z_{ak}$ must describe both situations:

$$
\sum_k Z_{ak}\chi_k(g)Q_k=R_{aa}(g)\sum_k Z_{ak}Q_k .
$$

The amplitudes are independent, so

$$
Z_{ak}\,[\chi_k(g)-R_{aa}(g)]=0\quad\text{for every }g.
$$

A non-zero $Z_{ak}$ thus requires the mode to have the same characters as $R_{aa}$. From the lists above, $A_1$ modes have a dipole along $z$, $B_1$ along $x$ and $B_2$ along $y$. No axis matches $A_2$, so those modes are silent in the infrared. The count is

$$
8+8+8=24 .
$$

### Raman activity

For non-resonant, one-phonon Raman scattering, the relevant quantity is the linear change of the symmetric polarizability tensor $\alpha_{ab}$. The same argument applies, except that $\alpha_{ab}$ is multiplied by $R_{aa}(g)R_{bb}(g)$. The products are:

- $xx,yy,zz$: $(1,1,1,1)$, which is $A_1$.
- $xy$: $(1,1,-1,-1)$, which is $A_2$.
- $xz$: $(1,-1,1,-1)$, which is $B_1$.
- $yz$: $(1,-1,-1,1)$, which is $B_2$.

Every representation has at least one tensor component, so all $8+9+8+8=33$ optical modes are Raman active. Of these, 24 are also infrared active and 9, the $A_2$ modes, are active in Raman only.

### Why the two spectra may overlap

The rule you remember is the exclusion rule for crystals with an inversion centre, and what it says is that no mode is active in both spectra. Under inversion a dipole changes sign, while a polarizability, with two vector indices, does not. A mode of definite parity can then couple linearly to at most one of the two. It may couple to neither: in a crystal of point group $D_{2h}$ with 24 atoms per cell in general positions, the 9 $A_u$ modes, which transform as $xyz$, are silent in both spectra. $Pca2_1$ has no inversion, so this argument is not available. That alone does not prove an overlap: the cubic point group 432 also lacks inversion, yet symmetry allows none of its modes to be active in both spectra. Here the overlap follows from the lists above: $z$ and $xx$ share $A_1$, $x$ and $xz$ share $B_1$, and $y$ and $yz$ share $B_2$.

For contrast, take a centrosymmetric $P2_1/c$ crystal, also with 12 atoms per cell, all in general positions. Its point group is $C_{2h}$, again with four one-dimensional representations. The same count gives

$$
9A_g+9B_g+9A_u+9B_u .
$$

The translations are odd under inversion, and for a twofold axis along $y$ they are $A_u$ (along $y$) and $2B_u$ (along $x$ and $z$). The optical modes are therefore $9A_g+9B_g+8A_u+7B_u$. The even modes are Raman active: $A_g$ through components such as $xx$, and $B_g$ through $xy$ and $yz$. That gives 18. The odd modes are infrared active, which gives 15. The total is again 33, now with no overlap.

### A numerical example

To see the rules emerge from actual vibrations, I used a model cell with edges 5.2, 5.0 and 5.1 Å and these round fractional coordinates:

- Hf: $(0.03,0.27,0.25)$
- O1: $(0.36,0.07,0.11)$
- O2: $(0.23,0.48,0.00)$

This is not a refined structure. Applying the four operations to O1 and bringing the results into one cell gives

$$
\begin{aligned}
&(0.36,0.07,0.11),\quad(0.64,0.93,0.61),\\
&(0.86,0.93,0.11),\quad(0.14,0.07,0.61),
\end{aligned}
$$

four distinct atoms, as required. Each O1 has three Hf neighbours within 3.0 Å and each O2 has four. The cell therefore contains $4\times3+4\times4=28$ such Hf–O bonds, with lengths from 1.95 to 2.37 Å.

The atoms, with masses 178.5 u for Hf and 16.0 u for O, were joined by central springs between all pairs less than 4.5 Å apart, with stiffness proportional to $e^{-r/(1\,\text{Å})}$ at distance $r$. Diagonalizing the mass-weighted force-constant matrix gave the 36 modes. I calculated mode dipoles from rigid charges of $+4e$ and $-2e$. For the Raman tensors, I gave each Hf–O bond a polarizability that depends on its length and direction, then took finite differences along each mode.

Sorting the eigenvectors by symmetry gave $8A_1+9A_2+8B_1+8B_2$ after removal of the three translations. All 33 optical modes had a non-zero Raman tensor, and 24 had a non-zero dipole. The weakest of those 24 had a largest dipole component of $3.6\times10^{-3}\,e/\sqrt{\rm u}$. For the $A_2$ modes the largest component was about $2\times10^{-13}\,e/\sqrt{\rm u}$, which is zero to rounding error. The same kind of model for a $P2_1/c$ cell, with its monoclinic angle set to 90° for simplicity, gave 18 Raman-active modes, 15 infrared-active modes and none active in both.

The dipole sizes belong to this spring model and do not predict intensities in HfO2. The zeros and the counts are what carry over.

### What a measurement can show

The numbers 33 and 24 count allowed modes, not guaranteed peaks. An allowed line can be too weak to detect or can overlap another. Polarization also selects: in a single crystal, light polarized along $z$ couples to the 8 $A_1$ modes in the infrared, while the $xy$ Raman component selects the 9 $A_2$ modes.

There is one further condition. The symmetry labels above are for $q=0$ without a macroscopic electric field. At small but finite $q$, a polar mode can create a field proportional to $\hat{\mathbf q}\cdot\mathbf M_k$, where $\mathbf M_k$ is its dipole. The field energy couples modes $k$ and $l$ through

$$
(\hat{\mathbf q}\cdot\mathbf M_k)(\hat{\mathbf q}\cdot\mathbf M_l).
$$

If $\hat{\mathbf q}$ lies along a crystal axis, this term couples modes of one symmetry only and shifts their longitudinal frequencies. If $\hat{\mathbf q}$ has both $x$ and $z$ components, it mixes $B_1$ with $A_1$, and those labels cease to be separate. There are still 33 optical branches, but a spectrum that combines several directions of $\mathbf q$ can show more than 33 frequencies.
